# Shockley's Hot-Electron Regime: Two Derivations from Acoustic-Phonon Scattering: test program

```python
# RESULT UNDER TEST (Shockley hot electrons, acoustic phonons only):
#   t (t - 1) = (3 pi / 32) w^2,   v_d = mu0 F / sqrt(t),
#   t = Te/TL (electron / lattice temperature), w = mu0 F / u,
#   mu0 = zero-field mobility, F = field, u = sound speed.
# High field: Te grows as F and v_d as sqrt(F).
# Other symbols: m mass, rho density, Xi deformation potential,
# l mean free path, N phonon occupation, P energy loss per electron.
# The reference side uses golden-rule integrals with full Bose factors and
# exact kinematics, and a Monte Carlo simulation of single collisions.
from collections import namedtuple
import numpy as np
from scipy import constants as sc
from scipy.optimize import brentq
from scipy.special import gamma

hbar, kB, e, me = sc.hbar, sc.k, sc.e, sc.m_e
Model = namedtuple("Model", "m u rho Xi TL")
nodes, weights = np.polynomial.legendre.leggauss(120)


def integrate(func, lo, hi):
    x = 0.5 * (hi - lo) * nodes + 0.5 * (hi + lo)
    return 0.5 * (hi - lo) * np.sum(weights * func(x))


# ---------- derived formulas ----------
def free_path(M):
    return np.pi * hbar**4 * M.rho * M.u**2 / (M.m**2 * M.Xi**2 * kB * M.TL)


def mobility_formula(M, Te):
    return 4 * e * free_path(M) / (3 * np.sqrt(2 * np.pi * M.m * kB * Te))


def power_formula(M, Te):
    return (8 * np.sqrt(2 * M.m / np.pi) * M.u**2 / free_path(M)
            * np.sqrt(kB * Te) * (Te - M.TL) / M.TL)


def ratio_from_s(s):
    return 0.5 * (1 + np.sqrt(1 + 4 * s))


def ratio_formula(w):
    return ratio_from_s(3 * np.pi / 32 * w**2)


# ---------- golden rule, full phonon occupation ----------
def golden_moments(M, E):
    """Momentum relaxation rate and half the rate of squared energy change."""
    k = np.sqrt(2 * M.m * E) / hbar
    kap = M.m * M.u / hbar
    pref = M.Xi**2 * M.m / (4 * np.pi * M.rho * M.u * hbar**2 * k)
    rate = spread = 0.0
    for sign in (1, -1):                       # +1 emission, -1 absorption
        hi = 2 * (k - sign * kap)
        if hi <= 0:
            continue
        lo = max(0.0, 2 * (kap - k)) if sign == -1 else 0.0

        def occ(q):
            y = hbar * M.u * q / (kB * M.TL)
            return sign / (-np.expm1(-sign * y))

        def loss(q):
            cosine = sign * q / (2 * k) + kap / k
            return q**2 * occ(q) * sign * q * cosine / k

        rate += pref * integrate(loss, lo, hi)
        spread += pref * integrate(
            lambda q: q**2 * occ(q) * 0.5 * (hbar * M.u * q)**2, lo, hi)
    return rate, spread


def mobility_golden(M, Te):
    def f(y):
        tau = np.array([1 / golden_moments(M, kB * Te * yy**2)[0] for yy in y])
        return 2 * y**4 * np.exp(-y**2) * tau
    return e / M.m * integrate(f, 0.0, 6.0) / gamma(2.5)


def power_golden(M, Te):
    """Exact golden-rule energy loss of a Maxwellian at Te."""
    kth = np.sqrt(M.m * kB * Te) / hbar
    kap = M.m * M.u / hbar

    def line(k):                               # density of k along q
        return np.exp(-0.5 * (k / kth)**2) / (np.sqrt(2 * np.pi) * kth)

    def f(q):
        N = 1 / np.expm1(hbar * M.u * q / (kB * M.TL))
        return q**3 * ((N + 1) * line(q / 2 + kap) - N * line(q / 2 - kap))
    return (M.Xi**2 * M.m / (2 * np.pi * hbar * M.rho)
            * integrate(f, 0.0, 17 * kth))


def balance_golden(M, F):
    w = mobility_formula(M, M.TL) * F / M.u
    Te = brentq(lambda T: e * mobility_golden(M, T) * F**2
                - power_golden(M, T), M.TL * (1 + 1e-6), M.TL * (2 * w + 5),
                rtol=1e-8)
    return Te, mobility_golden(M, Te) * F


# ---------- no electron-electron collisions ----------
def collisionless(w):
    """v_d/(mu0 F) and mean energy/(kB TL) for exp(-x)(1+x/a)^a."""
    a = 3 * np.pi / 16 * w**2
    top = np.sqrt(40 + np.sqrt(80 * a))

    def mom(power):
        return integrate(lambda y: 2 * y**(2 * power + 1)
                         * np.exp(-y**2 + a * np.log1p(y**2 / a)), 0.0, top)
    return np.sqrt(np.pi) / 2 * mom(0) / mom(0.5), mom(1.5) / mom(0.5)


def monte_carlo(c, f, t0, seed, n=8000, steps=3000, burn=1000):
    """Single-collision simulation; units m = kB TL = l = 1.
    c = sound speed, f = force. Returns drift velocity and mean energy."""
    rng = np.random.default_rng(seed)
    p3 = rng.normal(scale=np.sqrt(t0), size=(3, n))
    pz, E = p3[2].copy(), 0.5 * np.sum(p3**2, axis=0)
    pmax = np.sqrt(2 * np.sqrt(28 * f**2 / (6 * c**2)))
    ymax = 2 * c * pmax
    half = 0.5 * pmax * ymax / (-np.expm1(-ymax))   # bound for each channel
    vel, ene = [], []
    for step in range(steps):
        kick = f * rng.exponential(1 / (2 * half), n)
        E = E + kick * pz + 0.5 * kick**2
        pz = pz + kick
        E = np.maximum(E, 1e-12)
        p = np.sqrt(2 * E)
        if step >= burn:
            vel.append(pz.mean())
            ene.append(E.mean())
        sign = np.where(rng.random(n) < 0.5, 1.0, -1.0)
        qm = 2 * (p - sign * c)
        q = qm * np.sqrt(1 - rng.random(n))
        y = c * q
        occ = sign * y / (-np.expm1(-sign * y))
        ca = sign * q / (2 * p) + c / p
        ok = ((qm > 0) & (np.abs(ca) <= 1)
              & (rng.random(n) * half < qm**2 * occ / (8 * p)))
        mu = np.clip(pz / p, -1, 1)
        ca = np.clip(ca, -1, 1)
        qz = q * (ca * mu + np.sqrt((1 - ca**2) * (1 - mu**2))
                  * np.cos(2 * np.pi * rng.random(n)))
        pz = np.where(ok, pz - sign * qz, pz)
        E = np.where(ok, E - sign * y, E)
    return np.mean(vel), np.mean(ene)


# ---------- example: rough values, high-purity germanium at 10 K ----------
ge = Model(m=0.22 * me, u=5400.0, rho=5320.0, Xi=10 * e, TL=10.0)
F = 500.0                                      # V/m
# same free path, sound speed 100 times smaller: the quasi-elastic limit
slow = ge._replace(u=ge.u / 100, Xi=ge.Xi / 100)

# scattering rate and energy diffusion
for x in (0.5, 3.0, 8.0):
    E = x * kB * slow.TL
    v = np.sqrt(2 * E / slow.m)
    rate, spread = golden_moments(slow, E)
    assert abs(rate * free_path(slow) / v - 1) < 2e-3
    D = 2 * slow.m * slow.u**2 * E * v / free_path(slow)
    assert abs(spread / D - 1) < 2e-3
# energy loss and mobility of a Maxwellian
for t in (1.5, 4.0, 20.0):
    Te = t * slow.TL
    assert abs(power_golden(slow, Te) / power_formula(slow, Te) - 1) < 3e-3
    assert abs(mobility_golden(slow, Te) / mobility_formula(slow, Te) - 1) < 3e-3
# balance solved from the golden rule against the closed form
mu0_slow = mobility_formula(slow, slow.TL)
found = {}
for w in (0.5, 3.0, 10.0, 300.0, 600.0):
    Te, vd = balance_golden(slow, w * slow.u / mu0_slow)
    found[w] = (Te / slow.TL, vd / slow.u)
    assert abs(found[w][0] / ratio_formula(w) - 1) < 5e-3
    assert abs(found[w][1] / (w / np.sqrt(ratio_formula(w))) - 1) < 5e-3
slope_T = np.log2(found[600.0][0] / found[300.0][0])
slope_v = np.log2(found[600.0][1] / found[300.0][1])
assert abs(slope_T - 1) < 0.01 and abs(slope_v - 0.5) < 0.01
pre_T, pre_v = np.sqrt(3 * np.pi / 32), (32 / (3 * np.pi))**0.25
assert abs(found[600.0][0] / (pre_T * 600 + 0.5) - 1) < 5e-3
assert abs(found[600.0][1] / (pre_v * np.sqrt(600)) - 1) < 5e-3
# drift energy stays a fixed small part of the thermal energy
part = slow.m * (found[600.0][1] * slow.u)**2 / (kB * slow.TL * found[600.0][0])
limit = 32 / (3 * np.pi) * slow.m * slow.u**2 / (kB * slow.TL)
assert abs(part / limit - 1) < 0.01
# collisionless high-field prefactor
pre_vC = np.pi * (16 / (3 * np.pi))**0.25 / (2**1.25 * gamma(0.75))
assert abs(collisionless(1000.0)[0] * np.sqrt(1000.0) / pre_vC - 1) < 5e-3

# worked numbers
l, mu0 = free_path(ge), mobility_formula(ge, ge.TL)
w = mu0 * F / ge.u
t = ratio_formula(w)
Te, vd = t * ge.TL, mu0 * F / np.sqrt(t)
P = power_formula(ge, Te)
tauE = 1.5 * kB * (Te - ge.TL) / P
c2 = ge.m * ge.u**2 / (kB * ge.TL)

# Monte Carlo: nearly elastic case must follow the collisionless formula
# (tolerance: sampling noise plus first-order inelastic corrections)
unit = 4 / (3 * np.sqrt(2 * np.pi))            # mu0 in simulation units
c_small = np.sqrt(0.004)
v_mc, e_mc = monte_carlo(c_small, w * c_small / unit, t, seed=1)
rv, re = collisionless(w)
v_ratio_mc, e_ratio_mc = v_mc / (w * c_small * rv), e_mc / re
assert abs(v_ratio_mc - 1) < 0.04 and abs(e_ratio_mc - 1) < 0.04
# the example itself with its full inelasticity
c = np.sqrt(c2)
v_full, e_full = monte_carlo(c, w * c / unit, t, seed=2)
v_full *= np.sqrt(kB * ge.TL / ge.m)
Te_bose, vd_bose = balance_golden(ge, F)

# optical phonons (rough coupling 5e8 eV/cm, energy 37 meV)
E_op, D_op = 0.037 * e, 5e10 * e


def optical_power(M, T):
    x0 = E_op / (kB * T)
    N = 1 / np.expm1(E_op / (kB * M.TL))
    K = D_op**2 * M.m**1.5 / (np.sqrt(2) * np.pi * hbar**2 * M.rho * E_op)
    overlap = integrate(lambda y: 2 * y**2 * np.sqrt(y**2 + x0)
                        * np.exp(-y**2), 0.0, 6.0)
    return (E_op * K * np.sqrt(kB * T) * 2 / np.sqrt(np.pi) * overlap
            * ((N + 1) * np.exp(-x0) - N))


T_cross = brentq(lambda T: optical_power(ge, T) / power_formula(ge, T) - 1,
                 1.5 * ge.TL, 20 * ge.TL)
t_cross = T_cross / ge.TL
F_cross = np.sqrt(t_cross * (t_cross - 1) * 32 / (3 * np.pi)) * ge.u / mu0

# ellipsoidal valley: mass averages checked by sampling an energy shell
masses = np.array([0.08, 0.08, 1.6])
m_c, m_bar = 3 / np.sum(1 / masses), masses.mean()
m_dos = np.prod(masses)**(1 / 3)
rng = np.random.default_rng(3)
kk = rng.uniform(-1, 1, (1000000, 3)) * np.sqrt(2 * masses) * 1.03
shell = kk[np.abs(np.sum(kk**2 / (2 * masses), axis=1) - 1) < 0.03]
half_n = len(shell) // 2
q2 = np.sum((shell[:half_n] - shell[half_n:2 * half_n])**2, axis=1).mean()
v2 = np.sum((shell / masses)**2, axis=1).mean()
assert abs(q2 / (4 * m_bar) - 1) < 0.03 and abs(v2 / (2 / m_c) - 1) < 0.03
m_iso = ge.m / me
tau_scale = (m_iso / m_dos)**1.5
s_an = 3 * np.pi / 32 * w**2 * tau_scale**2 * m_iso**2 / (m_c * m_bar)
t_an = ratio_from_s(s_an)
mu_an = mu0 * tau_scale * m_iso / m_c
vd_an = mu_an * F / np.sqrt(t_an)

# ionized impurities (screened Coulomb) and degeneracy
n_imp, eps = 1e16, 16 * sc.epsilon_0
E2 = 2 * kB * Te
g2 = 8 * ge.m * E2 / hbar**2 * eps * kB * Te / (n_imp * e**2)
imp = (n_imp * e**4 / (16 * np.sqrt(2) * np.pi * eps**2 * np.sqrt(ge.m)
       * E2**1.5) * (np.log1p(g2) - g2 / (1 + g2)))
imp_ratio = imp * l / np.sqrt(2 * E2 / ge.m)
Nc = 2 * (ge.m * kB * ge.TL / (2 * np.pi * hbar**2))**1.5

meV = 1e-3 * e
print("INPUTS (rough, high-purity germanium regime)")
print(f"mass {m_iso:.2f} m_e; sound speed {ge.u:.0f} m/s")
print(f"density {ge.rho:.0f} kg/m3; deformation potential {ge.Xi/e:.0f} eV")
print(f"lattice temperature {ge.TL:.0f} K; field {F/100:.1f} V/cm")
print("RESULTS, acoustic model with Maxwellian")
print(f"mean free path {l*1e6:.3f} um")
print(f"zero-field mobility {mu0*1e4:.4g} cm2/Vs")
print(f"w = mu0 F/u {w:.3f}; (3pi/32) w^2 {3*np.pi/32*w**2:.3f}")
print(f"Te/TL {t:.3f}; Te {Te:.2f} K; kB Te {kB*Te/meV:.3f} meV")
print(f"high-field line for Te/TL: without 1/2 {pre_T*w:.3f}, with {pre_T*w+.5:.3f}")
print(f"hot mobility {mu0/np.sqrt(t)*1e4:.4g} cm2/Vs")
print(f"drift velocity {vd*100:.4g} cm/s; ohmic value {mu0*F*100:.4g} cm/s")
print(f"square-root law velocity {pre_v*np.sqrt(ge.u*mu0*F)*100:.4g} cm/s")
print(f"power per electron {P/meV*1e-9:.3f} meV/ns")
print(f"energy relaxation time {tauE*1e9:.3f} ns, length {vd*tauE*1e6:.2f} um")
print(f"m u^2/(kB TL) {c2:.4f}; m vd^2/(kB Te) {ge.m*vd**2/(kB*Te):.4f}")
print(f"high-field limit of m vd^2/(kB Te) {32/(3*np.pi)*c2:.4f}")
print("FIELD TABLE: F (V/cm), w, Te (K), vd (cm/s)")
for Fi in (0.5, 1.0, 2.0, 4.0, 8.0):
    wi = mu0 * Fi * 100 / ge.u
    ti = ratio_formula(wi)
    print(f"  {Fi:4.1f}  {wi:7.3f}  {ti*ge.TL:7.2f}  {wi*ge.u/np.sqrt(ti)*100:.4g}")
print("PREFACTORS AND TESTS")
print(f"Te/TL per w {pre_T:.4f}; vd/sqrt(u mu0 F) {pre_v:.4f}")
print(f"same velocity prefactor, no e-e collisions {pre_vC:.4f}")
print(f"golden-rule log slopes, w 300 to 600: Te {slope_T:.4f}, vd {slope_v:.4f}")
print("Monte Carlo / collisionless formula at m u^2/(kB TL) = 0.004:")
print(f"  velocity {v_ratio_mc:.4f}, mean energy {e_ratio_mc:.4f}")
print("NEGLECTED EFFECTS at the example field")
print(f"finite phonon energy, relaxation-time estimate: Te {Te_bose:.2f} K, vd {vd_bose*100:.4g} cm/s")
print(f"no e-e collisions: vd {rv*mu0*F*100:.4g} cm/s")
print(f"  mean energy {re*kB*ge.TL/meV:.3f} meV (Maxwellian {1.5*kB*Te/meV:.3f} meV)")
print(f"Monte Carlo, full inelasticity: vd {v_full*100:.3g} cm/s")
print(f"  mean energy {e_full*kB*ge.TL/meV:.2f} meV")
print(f"optical phonon {E_op/meV:.0f} meV, coupling {D_op/e/100:.1e} eV/cm")
print(f"optical/acoustic power, filled Maxwellian tail {optical_power(ge, Te)/P:.4f}")
print(f"equal powers at Te {T_cross:.1f} K, acoustic-model field {F_cross/100:.2f} V/cm")
print(f"valley masses {masses[0]:.2f}, {masses[1]:.2f}, {masses[2]:.2f} m_e")
print(f"  harmonic mean {m_c:.4f}, arithmetic mean {m_bar:.4f}, DOS {m_dos:.4f} m_e")
print(f"  mobility {mu_an*1e4:.4g} cm2/Vs, Te {t_an*ge.TL:.2f} K, vd {vd_an*100:.4g} cm/s")
print(f"impurity/acoustic rate at 2 kB Te, {n_imp/1e6:.0e} cm-3: {imp_ratio:.2e}")
print(f"density / band effective density at TL {n_imp/Nc:.2e}")
print("ALL CHECKS PASSED")
```

It prints:

```
INPUTS (rough, high-purity germanium regime)
mass 0.22 m_e; sound speed 5400 m/s
density 5320 kg/m3; deformation potential 10 eV
lattice temperature 10 K; field 5.0 V/cm
RESULTS, acoustic model with Maxwellian
mean free path 4.235 um
zero-field mobility 6.861e+05 cm2/Vs
w = mu0 F/u 6.353; (3pi/32) w^2 11.886
Te/TL 3.984; Te 39.84 K; kB Te 3.433 meV
high-field line for Te/TL: without 1/2 3.448, with 3.948
hot mobility 3.438e+05 cm2/Vs
drift velocity 1.719e+06 cm/s; ohmic value 3.431e+06 cm/s
square-root law velocity 1.848e+06 cm/s
power per electron 8.594 meV/ns
energy relaxation time 0.449 ns, length 7.71 um
m u^2/(kB TL) 0.0423; m vd^2/(kB Te) 0.1076
high-field limit of m vd^2/(kB Te) 0.1437
FIELD TABLE: F (V/cm), w, Te (K), vd (cm/s)
   0.5    0.635    11.07  3.26e+05
   1.0    1.271    13.52  5.901e+05
   2.0    2.541    19.67  9.784e+05
   4.0    5.082    33.03  1.51e+06
   8.0   10.164    60.39  2.234e+06
PREFACTORS AND TESTS
Te/TL per w 0.5427; vd/sqrt(u mu0 F) 1.3574
same velocity prefactor, no e-e collisions 1.2304
golden-rule log slopes, w 300 to 600: Te 0.9973, vd 0.5004
Monte Carlo / collisionless formula at m u^2/(kB TL) = 0.004:
  velocity 1.0008, mean energy 1.0000
NEGLECTED EFFECTS at the example field
finite phonon energy, relaxation-time estimate: Te 40.33 K, vd 1.669e+06 cm/s
no e-e collisions: vd 1.564e+06 cm/s
  mean energy 5.164 meV (Maxwellian 5.149 meV)
Monte Carlo, full inelasticity: vd 1.47e+06 cm/s
  mean energy 5.12 meV
optical phonon 37 meV, coupling 5.0e+08 eV/cm
optical/acoustic power, filled Maxwellian tail 0.0272
equal powers at Te 68.5 K, acoustic-model field 9.18 V/cm
valley masses 0.08, 0.08, 1.60 m_e
  harmonic mean 0.1171, arithmetic mean 0.5867, DOS 0.2172 m_e
  mobility 1.315e+06 cm2/Vs, Te 34.93 K, vd 3.517e+06 cm/s
impurity/acoustic rate at 2 kB Te, 1e+10 cm-3: 1.91e-04
density / band effective density at TL 6.35e-07
ALL CHECKS PASSED
```
